# The Neutral Fermi Level of Donor and Acceptor Interface States: a program that tests the result

```python
"""Neutral Fermi level of spinless donor and acceptor interface levels.

Result under test, for donor energy E_D well below acceptor energy E_A:
    mu0 = (E_D + E_A)/2 + (kT/2) ln(N_D/N_A)
and its exact extension
    mu = mu0 + kT asinh( exp(-(E_A-E_D)/(2kT)) sinh(ln(N_D/N_A)/2) ).
N_D, N_A: level densities (cm^-2); energies in eV above the valence edge.
Donors are positive when empty, acceptors negative when filled.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit, gammaln, log_expit, logsumexp

K_EV = const.k / const.e
Q = const.e
EPS0_CM = const.epsilon_0 / 100.0      # F/cm


def rule(e_d, e_a, ratio, kt):
    return 0.5 * (e_d + e_a) + 0.5 * kt * np.log(ratio)


def closed_form(e_d, e_a, ratio, kt):
    s = np.exp(-(e_a - e_d) / (2 * kt)) * np.sinh(0.5 * np.log(ratio))
    return rule(e_d, e_a, ratio, kt) + kt * np.arcsinh(s)


def neutral_root(e_d, e_a, ratio, kt, g_d=1.0, g_a=1.0):
    """Root of the charge balance; g_d, g_a: degeneracy of neutral states."""
    def log_balance(mu):
        empty = log_expit((e_d - mu) / kt - np.log(g_d))
        filled = log_expit((mu - e_a) / kt - np.log(g_a))
        return np.log(ratio) + empty - filled
    return brentq(log_balance, -3.0, 4.0, xtol=1e-13)


def broadened_root(donor_e, donor_w, acceptor_e, acceptor_w, ratio, kt):
    """Neutral level for levels spread over energies with given weights."""
    def log_balance(mu):
        empty = np.dot(donor_w, expit((donor_e - mu) / kt))
        filled = np.dot(acceptor_w, expit((mu - acceptor_e) / kt))
        return np.log(ratio * empty / filled)
    return brentq(log_balance, -0.5, 2.0, xtol=1e-10)


def gaussian(center, width):
    z = np.linspace(-8, 8, 4001)
    w = np.exp(-0.5 * z**2)
    return center + width * z, w / w.sum()


def lorentzian(center, half_width, n=200000):
    theta = np.pi * ((np.arange(n) + 0.5) / n - 0.5)
    return center + half_width * np.tan(theta), np.full(n, 1.0 / n)


# ---- example inputs (rough values, GaAs-like interface defects) ----
E_D, E_A = 0.50, 0.75
N_D, N_A = 4e13, 1e13
T = 300.0
kT = K_EV * T
gap = E_A - E_D
r = N_D / N_A

# ---- exact closed form against numerical root, both level orders ----
rng = np.random.default_rng(3)
for _ in range(200):
    ed, ea = rng.uniform(0.2, 1.0, 2)
    ratio = 10 ** rng.uniform(-4, 4)
    kt = rng.uniform(0.015, 0.05)
    assert abs(closed_form(ed, ea, ratio, kt)
               - neutral_root(ed, ea, ratio, kt)) < 1e-9

# ---- rule and its error bound, with the root as reference ----
for ratio in (0.01, 0.3, 4.0, 50.0):
    for ea in (0.65, 0.75, 1.1):
        err = neutral_root(E_D, ea, ratio, kT) - rule(E_D, ea, ratio, kT)
        bound = kT * np.exp(-(ea - E_D) / (2 * kT)) \
            * abs(np.sinh(0.5 * np.log(ratio)))
        assert abs(err) <= bound + 1e-11
        assert err * np.log(ratio) > -1e-11

# ---- limits ----
assert abs(neutral_root(0.60, 0.61, 1.0, kT) - 0.605) < 1e-10
assert abs(neutral_root(E_D, E_A, r, K_EV * 5) - 0.625) < 5e-4
big = 1e8
assert abs(neutral_root(E_D, E_A, big, kT)
           - (E_D + kT * np.log(big - 1))) < 1e-5
mu_inverted = neutral_root(E_A, E_D, r, kT)   # donor above acceptor
assert abs(mu_inverted - (E_A + kT * np.log(r - 1))) < 1e-5
assert abs(mu_inverted - rule(E_A, E_D, r, kT)) > 0.05

# ---- canonical count at fixed electron number, no Fermi function ----
sites_d, sites_a = 40000, 10000


def log_choose(n, k):
    return gammaln(n + 1) - gammaln(k + 1) - gammaln(n - k + 1)


def log_weights(extra):
    """k empty donors, k+extra filled acceptors; energy from full donors."""
    k = np.arange(max(0, -extra), sites_a - max(0, extra) + 1)
    lw = log_choose(sites_d, k) + log_choose(sites_a, k + extra) \
        - ((k + extra) * E_A - k * E_D) / kT
    return k, lw


mu_canonical = -0.5 * kT * (logsumexp(log_weights(1)[1])
                            - logsumexp(log_weights(-1)[1]))
k0, lw0 = log_weights(0)
fraction_canonical = np.dot(k0, np.exp(lw0 - logsumexp(lw0))) / sites_d
mu_exact = neutral_root(E_D, E_A, r, kT)
mu_rule = rule(E_D, E_A, r, kT)
donor_empty = expit((E_D - mu_exact) / kT)
acceptor_filled = expit((mu_exact - E_A) / kT)
assert abs(mu_canonical - mu_exact) < 2e-5
# the finite count differs from the large-system mean by order 1/(pairs)
assert abs(fraction_canonical / donor_empty - 1) < 5e-3


# ---- charge near neutrality and pinning by a metal ----
def sigma(mu, e_a=E_A):
    return N_D * expit((E_D - mu) / kT) - N_A * expit((mu - e_a) / kT)


wide = 1.10
n_wide = np.sqrt(N_D * N_A) * np.exp(-(wide - E_D) / (2 * kT))
for u in (-2.0, -0.5, 1.0, 2.0):
    value = sigma(rule(E_D, wide, r, kT) + u * kT, wide)
    assert abs(value / (-2 * n_wide * np.sinh(u)) - 1) < 1e-3
grid = np.linspace(0.3, 0.95, 500)
assert np.all(np.diff(sigma(grid)) < 0)

n0 = np.sqrt(N_D * N_A) * np.exp(-gap / (2 * kT))
n_exact = N_D * donor_empty
d_cm = 0.5e-7


def metal_level(mu_s):
    return brentq(lambda m: m - mu_s - Q * d_cm / EPS0_CM * sigma(m),
                  -6.0, 6.0, xtol=1e-13)


step = 1e-4
slope = (metal_level(mu_exact + step)
         - metal_level(mu_exact - step)) / (2 * step)
slope_formula = 1 / (1 + 2 * Q * d_cm * n0 / (EPS0_CM * kT))
# leading-order formula: occupation corrections of a few per cent
assert abs(slope - slope_formula) < 0.02
mu_high = metal_level(mu_exact + 0.3)
mu_low = metal_level(mu_exact - 0.3)

# ---- degeneracy ----
g_d, g_a = 2.0, 4.0
deg_test = neutral_root(E_D, wide, r, kT, g_d, g_a) - rule(E_D, wide, r, kT)
assert abs(deg_test - 0.5 * kT * np.log(g_a / g_d)) < 1e-5
mu_degenerate = neutral_root(E_D, E_A, r, kT, g_d, g_a)

# ---- broadening ----
s_d, s_a = 0.030, 0.020
far = 1.30
gauss_test = broadened_root(*gaussian(E_D, s_d), *gaussian(far, s_a), r, kT) \
    - rule(E_D, far, r, kT)
assert abs(gauss_test - (s_d**2 - s_a**2) / (4 * kT)) < 1e-5
mu_gauss = broadened_root(*gaussian(E_D, s_d), *gaussian(E_A, s_a), r, kT)
lever = (N_D * E_A + N_A * E_D) / (N_D + N_A)
mu_cold = broadened_root(*lorentzian(E_D, 1e-3), *lorentzian(E_A, 1e-3),
                         r, 1e-3)
assert abs(mu_cold - lever) < 5e-4
mu_lor = {g: broadened_root(*lorentzian(E_D, g * 1e-3),
                            *lorentzian(E_A, g * 1e-3), r, kT)
          for g in (1, 5)}

# ---- depletion charge of an n-type semiconductor without metal ----
eps_r, band_gap, n_c, doping = 12.9, 1.42, 4.7e17, 1e17
bulk_depth = kT * np.log(n_c / doping)


def depletion(mu):
    bending = band_gap - mu - bulk_depth
    return np.sqrt(2 * eps_r * EPS0_CM * doping * bending / Q)


mu_depleted = brentq(lambda m: sigma(m) + depletion(m), 0.3, 1.2)

# ---- Coulomb energy at the square-grid spacing of ionised centres, no metal ----
spacing_cm = 1 / np.sqrt(2 * n_exact)
coulomb = Q / (4 * np.pi * EPS0_CM * 0.5 * (eps_r + 1) * spacing_cm)

print(f"Donor level E_D = {E_D:.2f} eV, acceptor level E_A = {E_A:.2f} eV")
print(f"Densities N_D = {N_D:.1e}, N_A = {N_A:.1e} cm^-2; ratio r = {r:.1f}")
print(f"Temperature = {T:.0f} K, kT = {kT*1e3:.3f} meV")
print(f"Separation/kT = {gap/kT:.3f}, ln r = {np.log(r):.4f}")
print(f"Midpoint = {(E_D+E_A)/2:.4f} eV")
print(f"Shift (kT/2) ln r = {0.5*kT*np.log(r)*1e3:.3f} meV")
print(f"Neutral level, midpoint rule = {mu_rule:.5f} eV")
print(f"Neutral level, numerical root = {mu_exact:.5f} eV")
print(f"Neutral level, canonical count = {mu_canonical:.5f} eV")
print(f"Root minus rule = {(mu_exact-mu_rule)*1e3:.3f} meV")
print(f"Empty donor fraction = {donor_empty:.5f}")
print(f"Filled acceptor fraction = {acceptor_filled:.5f}")
print(f"Ionised density: n0 formula = {n0:.3e} cm^-2")
print(f"Ionised density: exact = {n_exact:.3e} cm^-2")
for ratio in (0.1, 1.0, 100.0, 1e4):
    print(f"r = {ratio:g}: rule {rule(E_D, E_A, ratio, kT):.4f} eV, "
          f"root {neutral_root(E_D, E_A, ratio, kT):.4f} eV")
r_edge = np.exp(gap / kT)
edge_err = neutral_root(E_D, E_A, r_edge, kT) - rule(E_D, E_A, r_edge, kT)
print(f"Ratio at which rule reaches E_A = {r_edge:.3e}")
print(f"Root minus rule at that ratio = {edge_err*1e3:.2f} meV")
for temp in (200.0, 400.0):
    print(f"T = {temp:.0f} K: rule {rule(E_D, E_A, r, K_EV*temp):.4f} eV, "
          f"root {neutral_root(E_D, E_A, r, K_EV*temp):.4f} eV")
print(f"Slope (k/2) ln r = {0.5*K_EV*np.log(r)*1e3:.4f} meV/K")
print(f"Levels exchanged (donor 0.75, acceptor 0.50 eV): "
      f"root {mu_inverted:.4f} eV")
print("Neglected effects (shifts from the sharp spinless root):")
print(f"Degeneracies g_D = {g_d:.0f}, g_A = {g_a:.0f}: "
      f"{(mu_degenerate-mu_exact)*1e3:+.2f} meV")
print(f"Gaussian widths {s_d*1e3:.0f} and {s_a*1e3:.0f} meV "
      f"(donor, acceptor): {(mu_gauss-mu_exact)*1e3:+.2f} meV")
for g, m in mu_lor.items():
    print(f"Lorentzian half-width {g} meV: {(m-mu_exact)*1e3:+.2f} meV")
print(f"Lorentzian low-temperature limit: level = {lever:.4f} eV")
print(f"Square-grid spacing of ionised centres = {spacing_cm*1e7:.1f} nm")
print(f"Coulomb energy at that spacing, no metal nearby = {coulomb*1e3:.1f} meV")
print(f"n-type: doping {doping:.1e} cm^-3, band gap {band_gap:.2f} eV, "
      f"eps_r {eps_r:.1f}")
print(f"n-type: conduction-band density N_c = {n_c:.1e} cm^-3")
print(f"Depletion charge number = {depletion(mu_depleted):.3e} cm^-2")
print(f"Fermi level with depletion = {mu_depleted:.4f} eV "
      f"({(mu_depleted-mu_exact)*1e3:+.1f} meV)")
print(f"Metal gap width = {d_cm*1e7:.1f} nm, vacuum permittivity")
print(f"Pinning slope S at neutrality: numerical {slope:.3f}, "
      f"formula {slope_formula:.3f}")
print(f"Metal 0.3 eV above neutral: level = {mu_high:.4f} eV")
print(f"Metal 0.3 eV below neutral: level = {mu_low:.4f} eV")
print(f"Average slope over that range = {(mu_high-mu_low)/0.6:.3f}")
print("checks complete")
```

It prints:

```
Donor level E_D = 0.50 eV, acceptor level E_A = 0.75 eV
Densities N_D = 4.0e+13, N_A = 1.0e+13 cm^-2; ratio r = 4.0
Temperature = 300 K, kT = 25.852 meV
Separation/kT = 9.670, ln r = 1.3863
Midpoint = 0.6250 eV
Shift (kT/2) ln r = 17.919 meV
Neutral level, midpoint rule = 0.64292 eV
Neutral level, numerical root = 0.64307 eV
Neutral level, canonical count = 0.64307 eV
Root minus rule = 0.154 meV
Empty donor fraction = 0.00393
Filled acceptor fraction = 0.01573
Ionised density: n0 formula = 1.589e+11 cm^-2
Ionised density: exact = 1.573e+11 cm^-2
r = 0.1: rule 0.5952 eV, root 0.5949 eV
r = 1: rule 0.6250 eV, root 0.6250 eV
r = 100: rule 0.6845 eV, root 0.6855 eV
r = 10000: rule 0.7441 eV, root 0.7541 eV
Ratio at which rule reaches E_A = 1.584e+04
Root minus rule at that ratio = 12.44 meV
T = 200 K: rule 0.6369 eV, root 0.6370 eV
T = 400 K: rule 0.6489 eV, root 0.6496 eV
Slope (k/2) ln r = 0.0597 meV/K
Levels exchanged (donor 0.75, acceptor 0.50 eV): root 0.7784 eV
Neglected effects (shifts from the sharp spinless root):
Degeneracies g_D = 2, g_A = 4: +8.86 meV
Gaussian widths 30 and 20 meV (donor, acceptor): +4.96 meV
Lorentzian half-width 1 meV: +4.99 meV
Lorentzian half-width 5 meV: +17.98 meV
Lorentzian low-temperature limit: level = 0.7000 eV
Square-grid spacing of ionised centres = 17.8 nm
Coulomb energy at that spacing, no metal nearby = 11.6 meV
n-type: doping 1.0e+17 cm^-3, band gap 1.42 eV, eps_r 12.9
n-type: conduction-band density N_c = 4.7e+17 cm^-3
Depletion charge number = 9.893e+11 cm^-2
Fermi level with depletion = 0.6935 eV (+50.5 meV)
Metal gap width = 0.5 nm, vacuum permittivity
Pinning slope S at neutrality: numerical 0.478, formula 0.473
Metal 0.3 eV above neutral: level = 0.7211 eV
Metal 0.3 eV below neutral: level = 0.5698 eV
Average slope over that range = 0.252
checks complete
```
